# Hole continuity in wide-gap oxides: range, subtraction and choice of variable: test program

```python
# Result under test: in steady hole transport the loss of accuracy comes from
# subtraction when the hole density p spans more than about 1/eps along a path,
# not from small p itself. Rounding the matrix diagonal acts as a false
# recombination rate; keeping the leak rate separate removes that fault.
# Symbols: psi, phi = electrostatic and hole quasi-Fermi potential in kT/q;
# p = exp(phi - psi) in units of Nv; v = bias in kT/q; a, b = forward and
# backward edge rates in units D/h^2; K = recombination rate in the same units.
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import solve_banded

mp.mp.dps = 80
EPS = np.finfo(float).eps
T = 300.0
VT = sc.k * T / sc.e
GAP, W_CONTACT, BEND, BIAS = 3.1, 3.0, 1.4, 0.05      # eV, eV, eV, V
LENGTH, CELLS = 200e-9, 400                           # m
H = LENGTH / CELLS
NV = 5e24                                             # m^-3
MOBILITY = 0.1e-4                                     # m^2/(V s)
D = MOBILITY * VT
RATE = D / H**2                                       # 1/s
MID = CELLS // 2


def potential(x, bend, bias, w=W_CONTACT):
    return (w + bias * x / LENGTH - bend * np.sin(np.pi * x / LENGTH)**2) / VT


def bernoulli(x):
    safe = np.where(x == 0, 1.0, x)
    return np.where(x == 0, 1.0, safe / np.expm1(safe))


def edge_rates(psi):
    d = np.diff(psi)
    return bernoulli(d), bernoulli(-d)


def reference(psi, v):
    """High-precision series-resistance solution of the discrete equations."""
    q = [mp.mpf(float(t)) for t in psi]
    total, sums = mp.mpf(0), [mp.mpf(0)]
    for left, right in zip(q[:-1], q[1:]):
        d = right - left
        total += mp.exp(left) * (mp.expm1(d) / d if d != 0 else 1)
        sums.append(total)
    rise = mp.expm1(mp.mpf(float(v)))
    s = [1 + rise * t / total for t in sums]
    p = [si * mp.exp(-qi) for si, qi in zip(s, q)]
    return p, s, -rise / total, sums


def system(psi, v, K=0.0, gen=0.0):
    a, b = edge_rates(psi)
    diag = b[:-1] + a[1:] + K
    rhs = np.full(CELLS - 1, gen)
    rhs[0] += a[0] * np.exp(-psi[0])
    rhs[-1] += b[-1] * np.exp(v - psi[-1])
    return a, b, diag, rhs


def banded(lower, diag, upper, rhs):
    m = np.zeros((3, len(diag)))
    m[0, 1:], m[1], m[2, :-1] = upper, diag, lower
    return solve_banded((1, 1), m, rhs)


def ordinary(a, b, diag, rhs):
    return banded(-a[1:-1], diag, -b[1:-1], rhs)


def high_precision(a, b, diag, rhs):
    """Solve a given tridiagonal system with 80 digits."""
    A, B = [mp.mpf(float(t)) for t in a], [mp.mpf(float(t)) for t in b]
    piv = [mp.mpf(t) for t in diag]
    x = [mp.mpf(float(t)) for t in rhs]
    for i in range(1, len(x)):
        f = A[i] / piv[i - 1]
        piv[i] -= f * B[i]
        x[i] += f * x[i - 1]
    x[-1] /= piv[-1]
    for i in range(len(x) - 2, -1, -1):
        x[i] = (x[i] + B[i + 1] * x[i + 1]) / piv[i]
    return x


def exact_diagonal(a, b, K=0.0):
    return [mp.mpf(float(b[i])) + mp.mpf(float(a[i + 1])) + mp.mpf(K)
            for i in range(CELLS - 1)]


def separated(a, b, rhs, K=0.0):
    """Elimination with the leak rate held as its own positive number."""
    n = len(rhs)
    den, src = np.empty(n), np.empty(n)
    leak, s = b[0] + K, rhs[0]
    for i in range(n):
        den[i], src[i] = leak + a[i + 1], s
        if i < n - 1:
            s = rhs[i + 1] + s * (a[i + 1] / den[i])
            leak = b[i + 1] * (leak / den[i]) + K
    x = np.empty(n)
    x[-1] = src[-1] / den[-1]
    for i in range(n - 2, -1, -1):
        x[i] = (src[i] + b[i + 1] * x[i + 1]) / den[i]
    return x


def newton(kind, psi, v, separate):
    """Newton iteration from equilibrium in log-density or quasi-Fermi form."""
    a, b = edge_rates(psi)
    phi = np.zeros(CELLS + 1)
    phi[-1] = v
    y = phi - psi if kind == "log" else phi
    for count in range(1, 101):
        if kind == "log":
            p = np.exp(y)
            flux = a * p[:-1] - b * p[1:]
        else:
            p = np.exp(y - psi)
            flux = -a * p[:-1] * np.expm1(np.diff(y))
        r, q = flux[:-1] - flux[1:], p[1:-1]
        if separate:
            step = separated(a, b, r) / q
        else:
            step = banded(-a[1:-1] * q[:-1] / q[1:], b[:-1] + a[1:],
                          -b[1:-1] * q[1:] / q[:-1], r / q)
        y[1:-1] += step
        if np.max(np.abs(step)) < 1e-4:
            break
    level = y[MID] + psi[MID] if kind == "log" else y[MID]
    return level, np.max(np.abs(step)), count


def flux_errors(psi, v):
    """Relative flux errors from correctly rounded nodal values."""
    p, s, flux, _ = reference(psi, v)
    a, b = edge_rates(psi)
    F = float(flux)
    pd = np.array([float(t) for t in p])
    u = np.array([float(mp.log(t)) for t in p])
    phi = np.array([float(mp.log(t)) for t in s])
    gross = a * pd[:-1] + b * pd[1:]
    e = np.exp(u)
    found = {"density": a * pd[:-1] - b * pd[1:],
             "log": a * e[:-1] - b * e[1:],
             "quasi-Fermi": -a * np.exp(phi - psi)[:-1] * np.expm1(np.diff(phi))}
    size_u = np.maximum(abs(u[1:]), abs(u[:-1]))
    size_f = np.maximum(abs(phi[1:]), abs(phi[:-1]))
    bound = {"density": 8 * EPS * gross, "log": EPS * (size_u + 8) * gross,
             "quasi-Fermi": EPS * size_f * gross + 200 * EPS * abs(F)}
    out = {}
    for name in found:
        err = np.abs(found[name] - F)
        assert np.all(err <= bound[name]), name
        assert np.max(err / bound[name]) > 0.01, name
        out[name] = err / abs(F)
    return out


x = np.linspace(0, LENGTH, CELLS + 1)
v = BIAS / VT
psi = potential(x, BEND, BIAS)
p_ref, s_ref, flux_ref, sums = reference(psi, v)
print(f"kT/q at {T:.0f} K: {VT*1e3:.3f} mV; machine eps: {EPS:.3e}")
print(f"channel {LENGTH*1e9:.0f} nm, mesh {H*1e9:.2f} nm, bias {BIAS} V")
print(f"gap {GAP} eV, contact level {W_CONTACT} eV, bending {BEND} eV")
print(f"Nv {NV*1e-6:.1e} cm^-3, hole mobility {MOBILITY*1e4:.2f} cm2/Vs")
print(f"exchange rate D/h^2: {RATE:.3e} 1/s")
print(f"contact hole density: {float(p_ref[0])*NV*1e-6:.3e} cm^-3")
print(f"mid-channel hole density: {float(p_ref[MID])*NV*1e-6:.3e} cm^-3")
print(f"density span: {float(mp.log10(p_ref[MID]/p_ref[0])):.2f} decades")
for g in (1.1, GAP):
    print(f"span scale gap/(kT ln10), gap {g} eV: {g/VT/np.log(10):.1f} decades")
print(f"critical bending scale kT ln(1/eps): {VT*np.log(1/EPS):.3f} eV")

integral = quad(lambda t: np.exp(potential(t, BEND, BIAS) - psi[0]),
                0, LENGTH, limit=300, epsabs=0, epsrel=1e-10)[0]
discrete = float(sums[-1] * mp.exp(-mp.mpf(float(psi[0])))) * H
assert abs(discrete / integral - 1) < 5e-3
print(f"mesh error of the flux integral: {discrete/integral-1:.2e}")

# Flux from stored nodal values, at working bias and very near equilibrium.
work = flux_errors(psi, v)
tiny_bias = 1e-12
near = flux_errors(potential(x, BEND, tiny_bias), tiny_bias / VT)
print("relative flux error: worst | mid edge | first 20 edges | same, 1e-12 V")
for name in work:
    print(f"  {name}: {work[name].max():.1e} | {work[name][MID]:.1e}"
          f" | {work[name][:20].max():.1e} | {near[name][:20].max():.1e}")
    assert work[name][:20].max() < 1e-9
# Density and log-density return noise; equal rounded phi values return zero.
assert work["density"].max() > 1e3 and work["log"].max() > 1e3
assert abs(work["quasi-Fermi"][MID] - 1) < 1e-12
assert near["quasi-Fermi"][:20].max() < 1e-10
assert near["density"][:20].max() > 1e-7
assert near["log"][:20].max() > near["density"][:20].max()

# Rounded diagonal as false recombination, for increasing band bending.
print("mid density / true: bending eV | ordinary | stored matrix | separated-1")
for bend in (0.4, 0.6, 0.8, 1.0, 1.2, 1.4, 2.0):
    q = potential(x, bend, BIAS)
    pr, _, _, res = reference(q, v)
    a, b, diag, rhs = system(q, v)
    true = pr[MID]
    r_ord = float(ordinary(a, b, diag, rhs)[MID - 1] / true)
    r_sto = float(high_precision(a, b, diag, rhs)[MID - 1] / true)
    r_sep = float(separated(a, b, rhs)[MID - 1] / true)
    weight = [mp.exp(-mp.mpf(float(t))) for t in q[1:-1]]
    false = sum((mp.mpf(float(d)) - e) * w for d, e, w
                in zip(diag, exact_diagonal(a, b), weight))
    escape = 1 / res[MID] + 1 / (res[-1] - res[MID])
    predicted = float(escape / (escape + false))
    assert abs(r_sto / predicted - 1) < 1e-3
    assert abs(r_sep - 1) < 1e-10
    if bend == 0.4:
        assert abs(r_ord - 1) < 1e-5
    if bend >= 1.4:
        assert abs(r_ord - 1) > 0.5 and abs(r_sto - 1) > 0.5
    print(f"  {bend:.1f} | {r_ord:.3e} | {r_sto:.3e} | {r_sep-1:.1e}")
    if bend == BEND:
        mass = sum(weight)
        false_rate = float(false / mass) * RATE
        escape_rate = float(escape / mass) * RATE
print(f"false rate at {BEND} eV: {false_rate:.3e} 1/s"
      f" (time {1/abs(false_rate)/3600:.2f} h)")
print(f"true escape rate at {BEND} eV: {escape_rate:.3e} 1/s")

# Very small densities at a modest span must be harmless.
deep = potential(x, 0.4, BIAS, w=15.0)
p_deep = reference(deep, v)[0]
deep_error = float(ordinary(*system(deep, v))[MID - 1] / p_deep[MID] - 1)
assert abs(deep_error) < 1e-5
print(f"span test, contact p/Nv {float(p_deep[0]):.1e}: error {deep_error:.1e}")

# Log-density and quasi-Fermi Newton, ordinary and separated elimination.
level_true = float(mp.log(s_ref[MID]))
print(f"true mid-channel quasi-Fermi potential: {level_true*VT*1e3:.4f} mV")
for separate in (False, True):
    for kind in ("log", "quasi-Fermi"):
        level, last, count = newton(kind, psi, v, separate)
        assert last < 1e-4
        if separate:
            assert abs(level - level_true) < 1e-2
        else:
            assert abs(level) < 0.1 * level_true
        label = "separated" if separate else "ordinary"
        print(f"  {kind}, {label}: {level*VT*1e3:.4e} mV,"
              f" last update {last*VT*1e3:.1e} mV, {count} steps")

# Weak illumination with linear recombination.
G = 1e15                                              # m^-3 s^-1
print(f"illumination: generation {G*1e-6:.1e} cm^-3 s^-1")
print("lifetime s | true mid p cm^-3 | ordinary/true | stored/true")
for life in (1e-6, 1.0, 86400.0):
    K, gen = 1 / (life * RATE), G / (RATE * NV)
    a, b, diag, rhs = system(psi, v, K, gen)
    exact = exact_diagonal(a, b, K)
    true = high_precision(a, b, exact, rhs)[MID - 1]
    lit = separated(a, b, rhs, K)[MID - 1]
    assert abs(float(lit / true) - 1) < 1e-10
    r_ord = float(ordinary(a, b, diag, rhs)[MID - 1] / true)
    r_sto = float(high_precision(a, b, diag, rhs)[MID - 1] / true)
    if life == 1e-6:
        assert abs(r_ord - 1) < 1e-6
    elif life == 1.0:
        assert abs(r_ord - 1) < 1e-2
    else:
        w = [mp.exp(-mp.mpf(float(t))) for t in psi[1:-1]]
        false = sum((mp.mpf(float(d)) - e) * t
                    for d, e, t in zip(diag, exact, w))
        loss = mp.mpf(K) * sum(w) + 1 / sums[MID] + 1 / (sums[-1] - sums[MID])
        assert abs(r_sto / float(loss / (loss + false)) - 1) < 1e-3
        print(f"  one-day K in units D/h^2: {K:.3e}")
    print(f"  {life:.0e} | {lit*NV*1e-6:.3e} | {r_ord:.9f} | {r_sto:.9f}")

# Sizes of neglected effects for the same numbers.
field = np.max(np.abs(np.diff(psi))) * VT / H
tunnel = (sc.hbar * sc.e * field)**2 / (24 * sc.m_e * (sc.k * T)**3)
well = H * float(mass / mp.exp(-mp.mpf(float(psi[MID]))))
shift = sc.e * lit * NV * well**2 / (10 * sc.epsilon_0)
area = 10e-6 * 20e-9
current = sc.e * D / H * NV * abs(float(flux_ref))
wait = sc.e / (current * area) / sc.year
print(f"dark hole current density: {current*1e-4:.2e} A/cm^2")
print(f"mean wait per dark hole, 10 um x 20 nm section: {wait:.2e} years")
print(f"peak field: {field*1e-8:.3f} MV/cm")
print(f"tunnelling exponent (hbar q F)^2/(24 m kT^3), free mass: {tunnel:.3f}")
print(f"well width: {well*1e9:.2f} nm; one-day photohole p/Nv: {lit:.1e}")
print(f"photohole potential scale in well, permittivity 10: {shift*1e3:.3f} mV")
print(f"gap minus bending and bias: {GAP-BEND-BIAS:.2f} eV")
print(f"critical bending scale at 350 K: {sc.k*350/sc.e*np.log(1/EPS):.3f} eV")
print("no test failed")
```

Printed output:

```
kT/q at 300 K: 25.852 mV; machine eps: 2.220e-16
channel 200 nm, mesh 0.50 nm, bias 0.05 V
gap 3.1 eV, contact level 3.0 eV, bending 1.4 eV
Nv 5.0e+18 cm^-3, hole mobility 0.10 cm2/Vs
exchange rate D/h^2: 1.034e+12 1/s
contact hole density: 2.001e-32 cm^-3
mid-channel hole density: 4.553e-09 cm^-3
density span: 23.36 decades
span scale gap/(kT ln10), gap 1.1 eV: 18.5 decades
span scale gap/(kT ln10), gap 3.1 eV: 52.1 decades
critical bending scale kT ln(1/eps): 0.932 eV
mesh error of the flux integral: -5.47e-04
relative flux error: worst | mid edge | first 20 edges | same, 1e-12 V
  density: 8.9e+08 | 1.0e+00 | 1.7e-14 | 6.3e-04
  log: 1.8e+09 | 8.9e+08 | 9.0e-13 | 2.2e-02
  quasi-Fermi: 9.5e+00 | 1.0e+00 | 9.4e-15 | 8.4e-15
mid density / true: bending eV | ordinary | stored matrix | separated-1
  0.4 | 1.000e+00 | 1.000e+00 | -1.6e-15
  0.6 | 9.999e-01 | 9.999e-01 | -3.3e-16
  0.8 | 1.076e+00 | 1.000e+00 | -6.7e-16
  1.0 | 4.600e-03 | 6.195e-03 | 2.2e-15
  1.2 | 6.098e-06 | 1.771e-06 | -2.2e-16
  1.4 | -1.452e-09 | 1.763e-09 | 2.2e-16
  2.0 | -3.810e-20 | -1.563e-19 | 2.2e-16
false rate at 1.4 eV: 1.085e-05 1/s (time 25.60 h)
true escape rate at 1.4 eV: 1.913e-14 1/s
span test, contact p/Nv 1.0e-252: error 2.1e-08
true mid-channel quasi-Fermi potential: 15.3642 mV
  log, ordinary: 3.3382e-07 mV, last update 1.3e-05 mV, 9 steps
  quasi-Fermi, ordinary: 1.3920e-06 mV, last update 1.3e-05 mV, 9 steps
  log, separated: 1.5364e+01 mV, last update 2.1e-05 mV, 9 steps
  quasi-Fermi, separated: 1.5364e+01 mV, last update 2.0e-05 mV, 9 steps
illumination: generation 1.0e+09 cm^-3 s^-1
lifetime s | true mid p cm^-3 | ordinary/true | stored/true
  1e-06 | 1.232e+04 | 1.000000000 | 1.000000000
  1e+00 | 1.232e+10 | 1.000006129 | 1.000008962
  one-day K in units D/h^2: 1.119e-17
  9e+04 | 1.065e+15 | -0.878419880 | 1.066723489
dark hole current density: 8.33e-48 A/cm^2
mean wait per dark hole, 10 um x 20 nm section: 3.05e+29 years
peak field: 0.222 MV/cm
tunnelling exponent (hbar q F)^2/(24 m kT^3), free mass: 0.091
well width: 15.43 nm; one-day photohole p/Nv: 2.1e-04
photohole potential scale in well, permittivity 10: 0.459 mV
gap minus bending and bias: 1.65 eV
critical bending scale at 350 K: 1.087 eV
no test failed
```
